# Band Bending in n-GaAs from the Unscreened LO Phonon Line: a numerical check

```python
"""Band bending of n-GaAs from the unscreened LO-phonon Raman line.

Result under test:
    R = 1 - exp(-W/D),   V = 2 pi N W^2 / kappa   (atomic units)
R: LO intensity relative to an undoped reference
D: round-trip 1/e probe depth, 1/(absorption in + absorption out)
W: depletion width, N: donor density, kappa: static permittivity
V: band bending.
The program works in eV and nm; e2 is the Coulomb constant in eV nm.
The limits of the abrupt model are sized with Fermi-Dirac carriers and
a Lindhard response at the local carrier density.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid, cumulative_trapezoid, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq

# ---------- inputs (rough typical GaAs values) ----------
ratio = 0.40
depth = 50.0              # nm
donors = 1.0e-3           # nm^-3, equal to 1e18 cm^-3
kappa_static = 12.9
kappa_inf = 10.9
mass = 0.067
w_to, w_lo = 0.0333, 0.0362      # eV
photon = 2.5              # eV
index = 4.3
temperature = 300.0       # K
phonon_width = 0.0004     # eV
electron_width = 0.001    # eV

e2 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
hbar2_over_m = sc.hbar**2 / (mass * sc.m_e) / sc.e * 1e18
kT = sc.k * temperature / sc.e
bohr = sc.physical_constants["Bohr radius"][0] * 1e9
hartree = sc.physical_constants["Hartree energy in eV"][0]


def width_from_ratio(r, d):
    return -d * np.log(1 - r)


def bending_from_width(w, n):
    """Atomic-unit formula, with conversion at entry and exit."""
    return (2 * np.pi * (n * bohr**3) * (w / bohr)**2
            / kappa_static * hartree)


W = width_from_ratio(ratio, depth)
V = bending_from_width(W, donors)

# ---------- whole inference without the closed formulas ----------
# Light is weakened slice by slice, on the way in and on the way out.
alpha_in, alpha_out = 0.0105, 0.0095      # nm^-1, sum = 1/depth
assert abs(1 / (alpha_in + alpha_out) - depth) < 1e-9
dz = 0.005
slices = int(1000 / dz)
inward = np.cumprod(np.full(slices, 1 - alpha_in * dz))
outward = np.cumprod(np.full(slices, 1 - alpha_out * dz))
signal = np.cumsum(inward * outward)
signal /= signal[-1]
W_sliced = dz * (np.searchsorted(signal, ratio) + 1)
assert abs(W_sliced - W) < 0.02, (W_sliced, W)

# Potential of charged sheets: donors plus the balancing surface charge.
sheets = 20000
z_sheet = (np.arange(sheets) + 0.5) * W_sliced / sheets
q_sheet = np.full(sheets, donors * W_sliced / sheets)
z_all = np.append(z_sheet, 0.0)
q_all = np.append(q_sheet, -q_sheet.sum())


def sheet_potential(z):
    return -2 * np.pi * e2 / kappa_static * np.sum(q_all * abs(z - z_all))


V_sheets = sheet_potential(W_sliced) - sheet_potential(0.0)
assert abs(V_sheets / V - 1) < 2e-3, (V_sheets, V)

# Sensitivity law against finite changes of the input.
step = 1e-5
slope_numeric = (bending_from_width(width_from_ratio(ratio + step, depth),
                                    donors)
                 - bending_from_width(width_from_ratio(ratio - step, depth),
                                      donors)) / (2 * step * V)
slope_R = 2 / ((1 - ratio) * (-np.log(1 - ratio)))
assert abs(slope_numeric / slope_R - 1) < 1e-6

# ---------- coupled plasmon-phonon modes ----------
wp2 = 4 * np.pi * e2 * donors * hbar2_over_m / kappa_inf
wp = np.sqrt(wp2)
total = w_lo**2 + wp2
root = np.sqrt(total**2 - 4 * wp2 * w_to**2)
mode_low, mode_high = np.sqrt((total - root) / 2), np.sqrt((total + root) / 2)
coupling = wp * np.sqrt(w_lo**2 - w_to**2)
eigen = np.sqrt(np.linalg.eigvalsh([[w_lo**2, coupling], [coupling, wp2]]))


def dielectric(w):
    return (w_lo**2 - w**2) / (w_to**2 - w**2) - wp2 / w**2


zero_low = brentq(dielectric, 0.005, w_to * (1 - 1e-9))
zero_high = brentq(dielectric, w_to * (1 + 1e-9), 0.2)
assert np.allclose([zero_low, zero_high], [mode_low, mode_high], rtol=1e-7)
assert np.allclose(eigen, [mode_low, mode_high], rtol=1e-9)
assert min(abs(mode_low - w_lo), abs(mode_high - w_lo)) > 5 * phonon_width

# ---------- Fermi-Dirac carrier density ----------
band_density = 2 * (kT / (2 * np.pi * hbar2_over_m))**1.5     # nm^-3
t = np.linspace(0, 8, 1601)
eta_grid = np.linspace(-90, 6, 961)
fermi_half = np.array([trapezoid(2 * t**2 / (1 + np.exp(t**2 - eta)), t)
                       for eta in eta_grid]) * 2 / np.sqrt(np.pi)
log_density = CubicSpline(eta_grid, np.log(band_density * fermi_half))


def density(eta):
    return np.exp(log_density(eta))


eta_bulk = brentq(lambda x: density(x) - donors, -5, 5)

# ---------- Lindhard response at finite temperature ----------
k = np.linspace(1e-5, np.sqrt(2 * 0.6 / hbar2_over_m), 1500)


def electron_dielectric(q, z, eta):
    """z: array of complex energies with positive imaginary part."""
    occupation = 1 / (1 + np.exp(hbar2_over_m * k**2 / (2 * kT) - eta))
    a = hbar2_over_m * q**2 / 2
    b = hbar2_over_m * k * q
    zz = np.atleast_1d(z)[:, None]
    bracket = (np.log(zz - a + b) - np.log(zz - a - b)
               - np.log(zz + a + b) + np.log(zz + a - b)) / b
    polarization = trapezoid(k**2 * occupation * bracket, k,
                             axis=1) / (2 * np.pi**2)
    return 1 - 4 * np.pi * e2 / (kappa_inf * q**2) * polarization


# Long waves: plasma response.  Static: compressibility of the carriers.
z_test = w_lo + 1j * electron_width
long_wave = electron_dielectric(0.002, z_test, eta_bulk)[0]
assert abs(long_wave / (1 - wp2 / z_test**2) - 1) < 0.01, long_wave
static = electron_dielectric(0.01, 1e-7j, eta_bulk)[0].real - 1
dn_dmu = (density(eta_bulk + 1e-3) - density(eta_bulk - 1e-3)) / (2e-3 * kT)
static_expected = 4 * np.pi * e2 * dn_dmu / (kappa_inf * 0.01**2)
assert abs(static / static_expected - 1) < 0.02, (static, static_expected)

q_raman = 2 * index * photon / (sc.hbar * sc.c / sc.e * 1e9)
screening_q = np.sqrt(4 * np.pi * e2 * dn_dmu / kappa_inf)


def window_signal(eta, half_window):
    """Phonon signal near w_lo, relative to a crystal without carriers."""
    w = np.linspace(w_lo - half_window, w_lo + half_window, 61)
    eps = electron_dielectric(q_raman, w + 1j * electron_width, eta)
    bare = w_to**2 - w**2 - 1j * phonon_width * w
    split = w_lo**2 - w_to**2
    return (trapezoid((1 / (bare + split / eps)).imag, w)
            / trapezoid((1 / (bare + split)).imag, w))


eta_table = np.linspace(eta_bulk - 10, eta_bulk, 41)
tables = {h: np.array([window_signal(x, h) for x in eta_table])
          for h in (0.0005, 0.0010)}
for table in tables.values():
    assert abs(table[0] - 1) < 0.02, table[0]
    assert table[-1] < 0.15, table[-1]

# ---------- carrier profile with a smooth edge ----------
source = 4 * np.pi * e2 / kappa_static


def profile(bending):
    """Depth, local bending and slope, ordered from surface to bulk."""
    u = np.geomspace(1e-4, bending, 1500)
    charge = donors - density(eta_bulk - u / kT)
    integral = (charge[0] * u[0] / 2
                + cumulative_trapezoid(charge, u, initial=0))
    slope = np.sqrt(2 * source * integral)
    from_bulk = cumulative_trapezoid(1 / slope, u, initial=0)
    return (from_bulk[-1] - from_bulk)[::-1], u[::-1], slope[::-1]


z_prof, u_prof, slope_prof = profile(V)
z_stop = np.interp(-0.1 * V, -u_prof, z_prof)
direct = solve_ivp(
    lambda z, y: [y[1], source * (donors - density(eta_bulk - y[0] / kT))],
    (0, z_stop), [V, -slope_prof[0]], rtol=1e-9, atol=1e-11)
assert direct.success
assert abs(direct.y[0, -1] / (0.1 * V) - 1) < 0.01, direct.y[0, -1]


def full_ratio(bending, half_window):
    z, u, _ = profile(bending)
    table = tables[half_window]
    weight = np.interp(eta_bulk - u / kT, eta_table, table)
    inside = trapezoid(weight * np.exp(-z / depth), z) / depth
    return inside + table[-1] * np.exp(-z[-1] / depth)


V_full = {h: brentq(lambda x: full_ratio(x, h) - ratio, 0.02, 2.0)
          for h in tables}
z_half = np.interp(-(eta_bulk - brentq(
    lambda x: density(x) - donors / 2, -10, 5)) * kT, -u_prof, z_prof)

# ---------- other neglected effects ----------
field = 2 * V / W                                       # V/nm
tunnel_energy = 0.5 * np.sqrt(source * donors * hbar2_over_m)
image_lowering = np.sqrt(e2 * field / kappa_static)
barrier = V - eta_bulk * kT
richardson = (4 * np.pi * sc.e * mass * sc.m_e * sc.k**2 / sc.h**3) * 1e-4
thermionic = richardson * temperature**2 * np.exp(-barrier / kT)
collected = 1 - np.exp(-W / (2 * depth))
irradiance = thermionic * photon / collected


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("LO intensity ratio R", ratio)
show("Round-trip probe depth D", depth, "nm")
show("Donor density N", donors * 1e21, "cm^-3")
show("Static permittivity", kappa_static)
show("High-frequency permittivity", kappa_inf)
show("Effective mass", mass, "electron masses")
show("Temperature", temperature, "K")
show("Photon energy", photon, "eV")
show("Refractive index", index)
show("TO phonon energy", w_to * 1e3, "meV")
show("LO phonon energy", w_lo * 1e3, "meV")
show("-ln(1-R)", -np.log(1 - ratio))
show("Depletion width W", W, "nm")
show("Band bending V, abrupt model", V, "V")
show("Width from sliced attenuation", W_sliced, "nm")
show("Bending from charged sheets", V_sheets, "V")
show("Peak field", field * 10, "MV/cm", 3)
show("Bending if 50 nm is the one-way length",
     bending_from_width(W / 2, donors), "V", 3)
for r in (0.35, 0.45):
    show(f"Bending for R = {r}",
         bending_from_width(width_from_ratio(r, depth), donors), "V", 3)
for d in (45.0, 55.0):
    show(f"Bending for D = {d:.0f} nm",
         bending_from_width(width_from_ratio(ratio, d), donors), "V", 3)
show("Relative change of V per unit change of R", slope_R, "", 3)
show("Bare plasmon energy", wp * 1e3, "meV", 3)
show("Lower coupled mode (long waves)", mode_low * 1e3, "meV", 3)
show("Upper coupled mode (long waves)", mode_high * 1e3, "meV", 3)
show("Raman wave number q", q_raman, "nm^-1", 3)
show("Static screening wave number (kappa_inf background)", screening_q, "nm^-1", 3)
show("Thermal energy kT", kT * 1e3, "meV", 3)
show("Bulk Fermi level above band edge", eta_bulk * kT * 1e3, "meV", 3)
show("Depth where n = N/2 at the abrupt-model V", z_half, "nm", 3)
show("Phonon linewidth assumed", phonon_width * 1e3, "meV", 2)
show("Electron broadening assumed", electron_width * 1e3, "meV", 2)
for h in tables:
    name = f"window +-{h * 1e3:.1f} meV"
    show(f"Bulk leakage, {name}", tables[h][-1], "", 2)
    show(f"R at abrupt-model V with carrier tail, {name}",
         full_ratio(V, h), "", 3)
    show(f"Bending for R = 0.40 with carrier tail, {name}",
         V_full[h], "V", 3)
show("Tunnelling energy E00", tunnel_energy * 1e3, "meV", 3)
show("Image-force lowering at a metal", image_lowering, "eV", 2)
show("Barrier above Fermi level", barrier, "eV", 3)
show("Thermionic current over barrier", thermionic, "A/cm^2", 2)
show("Fraction of light absorbed in depletion layer", collected, "", 3)
show("Absorbed irradiance matching that current", irradiance, "W/cm^2", 2)
print("checks complete")
```

It prints:

```
LO intensity ratio R: 0.4
Round-trip probe depth D: 50 nm
Donor density N: 1e+18 cm^-3
Static permittivity: 12.9
High-frequency permittivity: 10.9
Effective mass: 0.067 electron masses
Temperature: 300 K
Photon energy: 2.5 eV
Refractive index: 4.3
TO phonon energy: 33.3 meV
LO phonon energy: 36.2 meV
-ln(1-R): 0.5108
Depletion width W: 25.54 nm
Band bending V, abrupt model: 0.4575 V
Width from sliced attenuation: 25.55 nm
Bending from charged sheets: 0.4577 V
Peak field: 0.358 MV/cm
Bending if 50 nm is the one-way length: 0.114 V
Bending for R = 0.35: 0.325 V
Bending for R = 0.45: 0.627 V
Bending for D = 45 nm: 0.371 V
Bending for D = 55 nm: 0.554 V
Relative change of V per unit change of R: 6.53
Bare plasmon energy: 43.5 meV
Lower coupled mode (long waves): 30.3 meV
Upper coupled mode (long waves): 47.8 meV
Raman wave number q: 0.109 nm^-1
Static screening wave number (kappa_inf background): 0.191 nm^-1
Thermal energy kT: 25.9 meV
Bulk Fermi level above band edge: 41.9 meV
Depth where n = N/2 at the abrupt-model V: 23.3 nm
Phonon linewidth assumed: 0.4 meV
Electron broadening assumed: 1 meV
Bulk leakage, window +-0.5 meV: 0.073
R at abrupt-model V with carrier tail, window +-0.5 meV: 0.33
Bending for R = 0.40 with carrier tail, window +-0.5 meV: 0.668 V
Bulk leakage, window +-1.0 meV: 0.13
R at abrupt-model V with carrier tail, window +-1.0 meV: 0.392
Bending for R = 0.40 with carrier tail, window +-1.0 meV: 0.48 V
Tunnelling energy E00: 20 meV
Image-force lowering at a metal: 0.063 eV
Barrier above Fermi level: 0.416 eV
Thermionic current over barrier: 0.075 A/cm^2
Fraction of light absorbed in depletion layer: 0.225
Absorbed irradiance matching that current: 0.84 W/cm^2
checks complete
```
